Coupled Newton Solution of Trap Occupations and Poisson's Equation

A negatively biased gate injects electrons into a defect-rich high-k film. They hop from trap to trap and leave through a thin SiO2 layer into the silicon. An electron held in a trap repels the others, so it raises the energies of nearby traps and changes the rates that filled it. The occupations therefore depend on the potential, and the potential on the occupations.

One may alternate: find the occupations in a given potential, update the potential from their charge, and repeat. If the charge responds too strongly, each update overshoots more than the last. The alternative is to correct both sets of unknowns together. One trap plane shows what this gains and what it does not guarantee.

**One plane by hand**

Let f be the mean occupation of the plane, between 0 and 1, and E its trap energy relative to the Fermi level of both contacts. Take filling rate ΓF and emptying rate Γ(1−F), with Γ constant and F = 1/(1+exp y), y = E/kT. The net filling rate is

ΓF(1−f) − Γ(1−F)f = Γ(F−f).

Electrostatics is linear: y = y₀ + γf, where γ > 0 is the repulsion energy of a full plane divided by kT. The two equations are

R = F(y) − f = 0,  P = y − y₀ − γf = 0.

Alternation computes y' = y₀ + γF(y). Since dF/dy = −s, with s = F(1−F), a small error is multiplied by −γs in each pass. Alternation fails locally when γs > 1. A nearly empty or nearly full plane has small s and weak feedback; at half filling s = 1/4.

Newton's method linearises both equations:

−δf − s δy = −R,  −γ δf + δy = −P.

The first gives δf = R − s δy. Inserting this into the second,

(1+γs) δy = −P + γR = −[y − y₀ − γF(y)].

The factor 1+γs exceeds one for every repulsive γ. The feedback that ruins alternation makes this equation more regular. Attraction, γ < 0, would be different: at γs = −1 the factor vanishes and the Jacobian is singular.

Take γ = 8 and y₀ = −4, whose solution is f = 1/2, y = 0. Start at a small error y = δ. Expansion gives

F = 1/2 − δ/4 + δ³/48 + …,  s = 1/4 − δ²/16 + ….

Alternation leads to −2δ at leading order: an error of 0.3 becomes about −0.6. Newton leads to

δ − (3δ − δ³/6)/(3 − δ²/2) ≈ −δ³/9,

so 0.3 becomes about −0.003. The error is cubic here because the second derivative of F vanishes at half filling; in general it is quadratic.

A correct Jacobian does not ensure convergence from a distant start. Keep half filling as the solution by setting y₀ = −γ/2. The reduced equation is then

h(y) = y + (γ/2) tanh(y/2) = 0,
h'(y) = 1 + (γ/4) sech²(y/2).

Because h is odd, a full Newton step sends y to −y, and the next one sends it back, whenever h/h' = 2y. Solving this condition for γ,

γ = 2y / [tanh(y/2) − y sech²(y/2)].

For y = 3 this is γ ≈ 6/(0.9051 − 0.5421) ≈ 16.5. In exact arithmetic, full steps then alternate between 3 and −3 for ever, although every derivative is right. This cycle is unstable: a deviation from it grows about 2.3 times per step. With γ = 16.5, starts somewhat closer in converge, while starts such as y = 3.1 or 5 end in a lasting cycle near ±8.2. From y = 3 with P = 0, half the first step lands on the solution. Hence the Jacobian supplies fast local convergence, and step control must deal with distant starts.

**Poisson's equation for several planes**

Let the traps form a cubic network with spacing a. Plane i lies at x_i, has N = 1/a² traps per area and carries charge −eN f_i per area. Its charge is averaged over the plane. With φ the electrostatic potential and u = −eφ the electrostatic energy of an electron, Gaussian units give, for electron density n(x),

d/dx(ε dφ/dx) = 4πe n,  so  d/dx(ε du/dx) = −4πe² n.

Between planes there is no charge, and ε du/dx is constant. Over a gap made of layers of thickness d and permittivity ε, the energy difference is that constant times Σd/ε. Define the link

ℓ = 1/(4πe² Σd/ε).

Integrating across plane i gives

ℓ_i(u_i−u_{i−1}) − ℓ_{i+1}(u_{i+1}−u_i) = N f_i.

This is exact for charge sheets. The gate has u = 0 and the substrate u = −eV, where V > 0 is the bias magnitude. The bias places the substrate Fermi level eV below that of the gate. The flat-band voltage is taken as zero, so the electrostatic energy drops by the same eV across the stack. Moving these boundary values to the right-hand side gives

P = Ku − b − Nf = 0.

K is tridiagonal, and b has one non-zero entry, −ℓ_{n+1}eV, in the last row. For any non-zero u,

uᵀKu = ℓ_1u_1² + Σℓ_i(u_i−u_{i−1})² + ℓ_{n+1}u_n² > 0,

so K is positive definite.

**Rates that respect equilibrium**

The trap energy is E_i = ε_t + u_i, with ε_t its value at u = 0. A hop from plane i to plane j changes the energy by Δ = E_j−E_i. With a lattice treated classically and a reorganisation energy Λ, the rate is

k_ij = ν S_ij exp[−(Λ+Δ)²/(4ΛkT)].

Here ν is an attempt rate, and S_ij sums exp(−2κr) over the target sites in plane j. The wave function decays with κ = √(2m*U)/ħ at depth U below the band edge. The reverse hop has −Δ, and since (Λ+Δ)² − (Λ−Δ)² = 4ΛΔ,

k_ij/k_ji = exp(−Δ/kT).

This is detailed balance. An electrode is a continuum of levels η filled according to F(η) with Fermi level μ. With tunnelling factor τ_i and

M(Δ) = exp[−(Λ+Δ)²/(4ΛkT)]/√(4πΛkT),

capture and emission are

c_i = ντ_i ∫F(η) M(E_i−η) dη,
p_i = ντ_i ∫[1−F(η)] M(η−E_i) dη.

For each η, the ratio of the second integrand to the first is exp[(η−μ)/kT] exp[(E_i−η)/kT]. The level η cancels, leaving p_i/c_i = exp[(E_i−μ)/kT], as equilibrium requires.

Neglecting correlations between sites, and letting c_i and p_i now denote sums over both electrodes, the steady state is

R_i = Σ_j[k_ji f_j(1−f_i) − k_ij f_i(1−f_j)] + c_i(1−f_i) − p_i f_i = 0.

**The two derivative blocks**

Let A = ∂R/∂f at fixed u. Differentiation gives

A_im = k_mi(1−f_i) + k_im f_i  for m ≠ i,
A_ii = −Σ_j[k_ji f_j + k_ij(1−f_j)] − c_i − p_i.

Off-diagonal entries are non-negative for occupations between 0 and 1. Adding column m, the hopping terms cancel, because a hop removes from one plane what it adds to another:

Σ_i A_im = −(c_m+p_m) < 0.

Each diagonal entry therefore outweighs the rest of its column, and A is regular.

This also makes the steady occupations at fixed u unique. Let w be the difference of two time-dependent solutions. It obeys dw/dt = Āw, where Ā is A averaged along the line joining them and keeps the same signs and column sums. Hence

d/dt Σ|w_i| ≤ −Σ(c_i+p_i)|w_i|,

and the difference dies out. Occupations cannot leave the allowed range: R_i is positive at f_i = 0 and negative at f_i = 1. So a steady state f(u) exists and is unique. This does not prove that the coupled problem has a single solution at every bias.

For B = ∂R/∂u, a hopping rate depends on the difference of two energies:

∂k_ij/∂Δ = −(Λ+Δ)k_ij/(2ΛkT).

Set Q_ij = f_i(1−f_j)∂k_ij/∂Δ. Raising u_i increases Δ for hops into i and decreases it for hops out of i. Since the outward flow enters R_i with a minus sign, both contribute with the same sign on the diagonal:

B_ii = Σ_j(Q_ij+Q_ji) + (1−f_i)∂c_i/∂u_i − f_i ∂p_i/∂u_i,
B_im = −(Q_im+Q_mi)  for m ≠ i.

The electrode derivatives follow by differentiating M under the integral: the integrand of c_i is multiplied by −(Λ+E_i−η)/(2ΛkT), that of p_i by (Λ−E_i+η)/(2ΛkT).

**Feedback and the coupled step**

In alternation, f follows u with R = 0, so A df + B du = 0. Poisson's equation then returns K du' = N df. Together,

du' = G du,  G = −K⁻¹N A⁻¹B.

Let ρ be the largest modulus of the eigenvalues of G. Plain alternation fails locally if ρ > 1. Mixing a fraction ω of the new potential with 1−ω of the old gives the matrix (1−ω)+ωG, which can converge, but linearly.

Newton's step solves

A δf + B δu = −R,
−N δf + K δu = −P.

From the first line δf = −A⁻¹(R+Bδu). Inserting it into the second,

(K+NA⁻¹B)δu = K(1−G)δu = −P − NA⁻¹R.

For the complete Jacobian J, elimination gives

det J = det A · det K · det(1−G).

The first two factors are non-zero, so J is singular only if G has an eigenvalue equal to 1. A large negative eigenvalue does no harm.

In equilibrium f is the Fermi function of E, so df/du is diagonal with entries −f_i(1−f_i)/kT. Let D have diagonal entries N f_i(1−f_i)/kT. Then G = −K⁻¹D has the same eigenvalues as −D^{1/2}K⁻¹D^{1/2}, which is symmetric and negative definite. All are negative, and J is regular at any trap density. Under bias G need not be similar to a symmetric matrix, and its eigenvalues must be inspected.

To see the order of convergence, write z = (f,u), let Φ = (R,P), and let q be the error z−z*. Expanding Φ(z*) = 0 about z gives Φ(z) = Jq + O(q²). The new error is

q − J⁻¹Φ(z) = O(q²),

provided J is regular at the solution. If B is omitted from the matrix but not from the equations, the potential part of the new error is Gq to first order: the first row gives −A⁻¹B acting on the potential error, and the second multiplies this by K⁻¹N. An incomplete Jacobian thus brings back the behaviour of plain alternation.

**The algorithm**

1. Start at zero bias with u = 0 and Fermi occupations. Raise V in increments, each starting from the last solution.

2. Evaluate R, P and J. Divide each row by its largest Jacobian entry, because the rates span many orders of magnitude. This leaves the exact Newton step unchanged. Solve for d = (δf,δu).

3. Take λ = 1, or less if needed so that no occupation covers more than 0.95 of its distance to 0 or 1.

4. At z+λd, compute the correction d̄ = −J⁻¹Φ(z+λd) with the old J. Measure corrections by the largest of |δf_i| and |δu_i|/kT. Accept the step if ‖d̄‖ ≤ (1−λ/4)‖d‖; otherwise halve λ.

5. Repeat until the correction is negligible. If λ becomes tiny, reduce the bias increment.

In the two-point cycle above, the full step gives ‖d̄‖ = ‖d‖ and is rejected. These safeguards are not a proof of global convergence.

**A leaky HfO2 film**

Consider a metal gate, 10 nm of HfO2 (ε = 20), 1 nm of SiO2 (ε = 3.9) and degenerate n-type silicon at 300 K. Five trap planes lie 2 nm apart, the first 1 nm from the gate. The trap level is 0.10 eV above the gate Fermi level at flat band, Λ = 1.0 eV and ν = 10¹³ s⁻¹. The numerical output lists the remaining inputs.

At 2 V the occupations, from gate to silicon, are 0.131, 0.075, 0.052, 0.048 and 0.253. Poisson's equation can be followed by hand at the first plane. With e² = 1.440 eV nm, the first two links are

ℓ_1 = 20/(4π × 1.440 × 1) = 1.105 eV⁻¹ nm⁻²,
ℓ_2 = 20/(4π × 1.440 × 2) = 0.553 eV⁻¹ nm⁻².

Using u_1 = −0.0540 eV and u_2 = −0.2213 eV,

1.105(−0.0540) − 0.553(−0.1673) = 0.0328 nm⁻².

The trapped density is N f_1 = 0.25 × 0.1309 = 0.0327 nm⁻², equal within the rounding.

The occupations add up to 0.559, so the film holds 0.559 × 2.5×10¹³ = 1.40×10¹³ electrons/cm², or −2.24 μC/cm². The current is 0.028 A/cm². If the trapped charge is removed from Poisson's equation at the same bias, the occupations become 0.75 to 0.95 and the current 0.045 A/cm², larger by a factor of 1.6. At this bias, charge feedback thus changes the filling far more than the current.

The field shows how the charge acts. Without it, the HfO2 field would be 2 V/[20(10/20+1/3.9) nm] = 1.3 MV/cm throughout. With it, the field is 0.54 MV/cm at the gate and 1.8 MV/cm next to the SiO2. The pile-up in the last plane follows from its slow exit. The hop that feeds it from the fourth plane has Δ = −0.2465 eV and lattice sum 4.69×10⁻⁶, so k_45 = 4.69×10⁻⁶ exp(−5.49) ν ≈ 1.9×10⁻⁸ ν. The exit rate p_5 is at most ν exp[−2(3.07+6.68)] ≈ 3×10⁻⁹ ν. With return flows negligible, the steady state requires f_4(1−f_5)k_45 = f_5 p_5, which makes f_5 several times f_4.

The largest eigenvalue of G in modulus is −3.36. The others have real parts between −0.42 and −0.26, and the largest imaginary part is 0.23 in modulus. None is near 1, so J is regular. Plain alternation started 0.10 meV from the solution ends in a two-point cycle whose error alternates between 0.3 and 2.2 eV. With ω = 1/(1+3.356) = 0.23 it converges: the predicted error factor per pass is 0.710, the measured one 0.719. That is about seven passes per decimal digit. This weight is not the best one: ω = 0.36 gives a factor of 0.55, about four passes per digit.

Newton took 104 steps for all 21 bias points, about five per point. Reducing a small starting error by half reduced the error after one step by 2^1.98 with the full Jacobian, and by 2^1.00 without B. These are the second and first orders derived above. Integrating the rate equations in time from the zero-bias occupations, with the potential updated continuously, led to the same steady occupations within rounding error.

A direct start from the zero-bias state at 2 V also converged, in 8 damped or 7 undamped steps. For this film neither damping nor continuation was necessary, and relaxed alternation would have served too: with ω = 0.23 it also converges from u = 0. The two-point cycle shows why the safeguards are still worth keeping. The feedback measure ρ does not simply grow with bias: it is 4.0 at 0.5 V, 3.0 at 1.0 V and 3.4 at 2.0 V.

**Equilibrium as a second case**

Set V = 0 and lower the trap level to −0.15 eV. The first plane is now about half full, f_1 = 0.52, and ρ rises to 5.7. Plain alternation would fail even though no current flows. The Newton solution agrees with a separate solution of Poisson's equation with Fermi occupations, as a test confirmed. The hopping rates drop out of this result, as detailed balance demands.

**How far the numbers reach**

The parameters are rough values for a defective HfO2 capacitor, not a fit to a device. A trap density of 1.25×10²⁰ cm⁻³ is high for a good film, and 10 nm is thicker than the HfO2 of a modern transistor gate. The SiO2 field, 9.3 MV/cm, is close to the rough breakdown range of 10 to 15 MV/cm, so 2 V is a severe condition at which new traps may form; the model keeps their number fixed. A zero flat-band voltage places the SiO2 band edge 3.5 eV above the silicon Fermi level, against about 3.1 eV for degenerate n-type silicon. An extra drop of 0.4 V across the stack would raise the SiO2 field to about 12 MV/cm and the current by a factor of 1.4.

Real traps are not on a lattice. Making every hop between traps 10% longer in the tunnelling factor alone, with entry and exit unchanged, multiplies the current by 0.45. A random network also has favoured paths, whose effect was not calculated. The field lowers the SiO2 exit barrier, which the fixed tunnelling factors ignore. Estimated from the computed band profile for tunnelling at the trap energy, this speeds the exit 4.5 times and raises the current by a factor of 1.6. The electron enters the silicon at an energy lower by about Λ, however, where the barrier is higher. Tunnelling at that energy would make the exit slower than assumed, not faster: weighted over the entry energies, the exit rate falls about fivefold, the current is multiplied by 0.43 and f_5 rises to 0.47. At 400 K with all other parameters unchanged, the current is 2.3 times larger. The current is also proportional to the assumed ν and depends strongly on Λ. The model uses one Λ throughout, although a hop relaxes the lattice at two traps and an electrode transfer at only one. Doubling Λ for the hops alone would lower the current more than a thousandfold, so its absolute value is not a prediction. The classical lattice is a further approximation, since some phonon energies in HfO2 exceed kT.

Several other corrections are smaller here. Removing the part of the smeared charge that belongs to a trap's own cell shifts energies by up to 32 meV at 2 V and the current by about 5%. This shift grows with occupation, and in the equilibrium case above it is not small: it can raise f_1 from 0.52 to as much as 0.87 and lower ρ from 5.7 to 4.3. The image energy at the first plane and the spin-degeneracy shift are each about 18 meV. With 2×10²⁰ donors/cm³, silicon depletion would take roughly 0.15 to 0.2 V of the 2 V and lower the current by about 20%. Treating all 32 occupation states of one column at fixed energies changes the current by 0.2%; this does not include charge fluctuations. Direct tunnelling and thermionic emission together are estimated at 4×10⁻²¹ A/cm². This value depends very strongly on the assumed HfO2 mass, and is 5×10⁻¹⁴ A/cm² for 0.1 m instead of 0.2 m, but either is negligible beside the trap current.

Computed values

```
HfO2, SiO2 thickness: 10.0, 1.0 nm; permittivity 20.0, 3.9
trap spacing 2.0 nm; plane density 2.50e+13 cm^-2
trap density 1.250e+20 cm^-3; planes at x = 1.0 3.0 5.0 7.0 9.0 nm
trap level above gate Fermi level 0.10 eV; depth 1.80 eV
gate barrier 1.90 eV; SiO2 band step 1.60 eV
masses HfO2, SiO2: 0.2, 0.5 m; relaxation energy 1.00 eV
decay constants HfO2, SiO2: 3.074, 6.680 nm^-1
attempt rate 1.0e+13 s^-1; T = 300 K; kT = 25.852 meV
e^2 = 1.43996 eV nm; nearest-plane lattice sum 4.6863e-06
bias (V), current (A/cm^2), gain rho(G), Newton steps in last increment:
  0.5  2.2720e-04  4.032  5
  1.0  2.1756e-03  3.011  5
  1.5  9.5556e-03  3.014  5
  2.0  2.7822e-02  3.356  5
Newton steps for all 21 bias points: 104
occupations at 2.0 V: 0.1309 0.0749 0.0521 0.0481 0.2533
electrostatic energies u: -0.0540 -0.2213 -0.4225 -0.6472 -0.8937 eV
trap energies E: 0.0460 -0.1213 -0.3225 -0.5472 -0.7937 eV
trapped electrons: 1.3981e+13 cm^-2
trapped charge: -2.2401 uC/cm^2
force/e toward substrate in HfO2: 0.540 0.836 1.006 1.124 1.232 1.805 MV/cm
force/e toward substrate in SiO2: 9.258 MV/cm
no-charge occupations: 0.7506 0.9402 0.9523 0.9529 0.9529
no-charge current 4.4983e-02 A/cm^2; ratio to full 1.617
eigenvalues of G, real: -3.356 -0.417 -0.417 -0.262 -0.262
eigenvalues of G, largest imaginary part: 2.31e-01
equilibrium test: level -0.15 eV, gain 5.720
equilibrium test occupations: 0.5191 0.0918 0.0451 0.0463 0.1010
Jacobian error relative to row maximum: 7.9e-16
one-step error order: full J 1.978, without B 0.996
plain alternation: start 0.10 meV off, after 40 passes 2156.2 meV
relaxed alternation: weight 0.2296, factor predicted 0.7102, measured 0.7190
relaxed passes per factor 10 in error: 6.7
largest occupation difference from time integration: 1.1e-16
cold start, damped: converged True, steps 8
cold start, undamped: converged True, steps 7
undamped occupations visited: 0.00827 to 0.299
own-cell energy, largest: 32.1 meV; current ratio 1.054
gate image energy at first plane: 18.0 meV
spin-degeneracy shift kT ln2: 17.9 meV
current ratio, correlated column at fixed energies: 1.002
current ratio, hops 10 percent longer: 0.454
exit barrier in field: rate factor 4.488, current ratio 1.649
current ratio, 400 K to 300 K: 2.348
silicon donors 2.0e+20 cm^-3: depletion 0.998 nm, drop 0.154 V
direct and thermionic current estimate: 4.17e-21 A/cm^2
```
